# Does unchanged wafer curvature mean a stress-free dielectric stack?

**The argument under review.** A barrier and a low-k dielectric are deposited on the front of a silicon wafer. The bow is measured before the first deposition and after the last, and the two readings agree within the resolution of the instrument. The authors reason as follows: "A stressed film bends its substrate. The substrate has not bent. The layers are therefore free of stress, no elastic energy is stored in them, and film stress cannot drive delamination."

The first sentence is sound for one uniform film on one side of a wafer. The question is whether it can be turned round for two films. This requires knowing what curvature measures, what the films store, and how much of that store a crack can release.

## What the curvature measures

I take uniform, linear elastic, well-bonded and unpatterned films, with the same stress $\sigma_i$ in every in-plane direction. Tension is positive. Film $i$ has thickness $h_i$, Young modulus $E_i$ and Poisson ratio $\nu_i$. The stresses are those in the finished stack on the nearly flat wafer. Regions near the wafer edge, where the film stresses are partly relaxed, are left out; they are narrow compared with the wafer radius.

The surface is free, so the stress normal to it vanishes. Hooke's law then gives the in-plane elastic strain

$$\varepsilon_i=\frac{\sigma_i-\nu_i\sigma_i}{E_i}=\frac{\sigma_i}{M_i},\qquad M_i=\frac{E_i}{1-\nu_i}.$$

Silicon is cubic, not isotropic. For a (100) wafer under equal in-plane strains $e$, zero normal stress requires $2c_{12}e+c_{11}e_z=0$, so $e_z=-2c_{12}e/c_{11}$. The in-plane stress is $(c_{11}+c_{12})e+c_{12}e_z=M_se$, with

$$M_s=c_{11}+c_{12}-\frac{2c_{12}^2}{c_{11}}.$$

Let $z$ be the height above the midplane of the wafer, whose thickness is $h_s$. For small deflection the wafer strain is $e_0-\kappa z$. Positive $\kappa$ shortens the top, making the film side concave. Write $F_i=\sigma_ih_i$ for the film force per unit width and $z_i$ for the height of the film's centre. No external force or moment acts, so

$$\int_{-h_s/2}^{h_s/2}M_s(e_0-\kappa z)\,dz+\sum_iF_i=0,$$

$$\int_{-h_s/2}^{h_s/2}M_s(e_0-\kappa z)z\,dz+\sum_iF_iz_i=0.$$

Odd powers of $z$ integrate to zero, and $\int z^2dz=h_s^3/12$. Hence

$$e_0=-\frac{\sum_iF_i}{M_sh_s},\qquad \kappa=\frac{12}{M_sh_s^3}\sum_iF_iz_i.$$

For films much thinner than the wafer, $z_i\approx h_s/2$, which gives Stoney's formula for several films:

$$\kappa=\frac{6}{M_sh_s^2}\sum_i\sigma_ih_i .$$

The measurement supplies one number, a sum of signed terms. With $n$ films, zero curvature imposes one condition on $n$ stresses and leaves $n-1$ of them free. For one film the condition does give $\sigma=0$. For two it gives $\sigma_1h_1=-\sigma_2h_2$, and the inference fails.

## What the films store

The elastic energy density is half of stress times strain, summed over the two in-plane directions: $\frac12(\sigma_i\varepsilon_i+\sigma_i\varepsilon_i)=\sigma_i^2/M_i$. The film energy per wafer area is therefore

$$U=\sum_i\frac{\sigma_i^2h_i}{M_i}=\sum_i\frac{F_i^2}{M_ih_i}.$$

Forces enter the curvature with their signs but enter the energy squared. For $F_2=-F_1=F$,

$$\kappa\approx0,\qquad U=F^2\left(\frac1{M_1h_1}+\frac1{M_2h_2}\right).$$

Multiplying both stresses by $s$ leaves the leading-order curvature at zero and multiplies $U$ by $s^2$. A flat wafer thus sets no upper limit on the stored energy within this elastic model.

Curvature does set a lower limit. Write $F_i=\sqrt{M_ih_i}\,(F_i/\sqrt{M_ih_i})$ and apply the Cauchy–Schwarz inequality:

$$\left(\sum_iF_i\right)^2\le\left(\sum_iM_ih_i\right)U,
\qquad U\ge\frac{(\sum_iF_i)^2}{\sum_iM_ih_i}.$$

For a flat wafer the limit is $U\ge0$, which is no information. The authors have read this lower limit as the value.

## A stack that fits the observation

Consider a 300 mm wafer, 775 µm thick, with these rough film properties:

- SiCN barrier, below: 100 nm, $-300$ MPa, $E=120$ GPa, $\nu=0.25$.
- SiCOH low-k film, above: 500 nm, $+60$ MPa, $E=8$ GPa, $\nu=0.25$.

The forces are

$$F_1=(-300\ \mathrm{MPa})(100\ \mathrm{nm})=-30\ \mathrm{N/m},$$
$$F_2=(60\ \mathrm{MPa})(500\ \mathrm{nm})=+30\ \mathrm{N/m}.$$

For silicon I take $c_{11}=165.7$ GPa and $c_{12}=63.9$ GPa as inputs to the calculation, without claiming that accuracy for a real wafer; they give $M_s=180.3$ GPa. Either force acting alone would give a curvature of magnitude

$$|\kappa|=\frac{6(30)}{(180.3\times10^9)(775\times10^{-6})^2}
=1.66\times10^{-3}\ \mathrm{m^{-1}}.$$

An arc of radius $1/|\kappa|$ over a wafer of radius $R$ has height $|\kappa|^{-1}-\sqrt{\kappa^{-2}-R^2}\approx|\kappa|R^2/2$ when $|\kappa|R\ll1$. With $R=150$ mm the bow is 18.7 µm. I count it positive when the edge is higher than the centre, so the barrier contributes $-18.7$ µm and the low-k film $+18.7$ µm.

The cancellation is not perfect, because the low-k film sits higher. The centres of the films are $(h_1+h_2)/2$ apart, so the moment formula leaves

$$\kappa_{\rm res}=\frac{12F}{M_sh_s^3}\,\frac{h_1+h_2}{2}
=\frac{6F}{M_sh_s^2}\,\frac{h_1+h_2}{h_s}.$$

The remaining bow is $18.7\times0.600/775=0.0145$ µm, far below a resolution of 1 µm. A slight change of either force would remove it too.

The biaxial moduli are 160 GPa for the barrier and 10.67 GPa for the low-k film. The energies are

$$U_1=\frac{30^2}{(160\times10^9)(100\times10^{-9})}=0.056\ \mathrm{J/m^2},$$
$$U_2=\frac{30^2}{(10.67\times10^9)(500\times10^{-9})}=0.169\ \mathrm{J/m^2}.$$

The total is 0.225 J/m². The low-k film holds three quarters of it at one fifth of the barrier's stress. At equal force the energy varies as $1/(M_ih_i)$, and this film's small modulus outweighs its greater thickness.

I tested the result by minimizing the elastic energy of the layered wafer numerically over midplane strain and curvature, with the film thicknesses kept finite. For stresses multiplied by 0, 1 and 2, the bows are 0, 0.014 and 0.029 µm, while the energies are 0, 0.225 and 0.900 J/m². An instrument resolving 1 µm could not tell these three wafers apart.

Nor does a visible bow mean that the wafer holds most of the energy. Under a single film of force $F$, $e_0=-F/(M_sh_s)$ and $\kappa=6F/(M_sh_s^2)$, so the wafer energy per area is

$$\int M_s(e_0-\kappa z)^2dz=M_sh_se_0^2+\frac{M_sh_s^3\kappa^2}{12}
=\frac{(1+3)F^2}{M_sh_s}.$$

With the barrier alone this is $2.6\times10^{-5}$ J/m², against 0.056 J/m² in the barrier itself. The thick, stiff wafer records the force while taking up little energy.

## What a crack can release

The authors' last claim concerns delamination, and stored energy alone does not settle it. One must ask which part of the energy a given crack sets free. I consider a long straight crack front advancing from a free edge. Behind it the detached strip relaxes perpendicular to the front ($x$), while its strain along the front ($y$) stays fixed. The small energy change in the thick wafer is neglected.

**The low-k film peels from the barrier.** Drop the index 2. Before peeling, $\sigma_x=\sigma_y=\sigma$ and $\varepsilon_y=(1-\nu)\sigma/E$. Afterwards $\sigma_x=0$. The unchanged $\varepsilon_y$ requires $\sigma_y=E\varepsilon_y=(1-\nu)\sigma$, and the remaining energy density is $\sigma_y^2/(2E)$. The energy released per crack area is

$$G_{\rm top}=h\left[\frac{(1-\nu)\sigma^2}{E}-\frac{(1-\nu)^2\sigma^2}{2E}\right]$$
$$=\frac{h(1-\nu)\sigma^2}{2E}\,[2-(1-\nu)]
=\frac{(1-\nu^2)\sigma^2h}{2E}.$$

Here $G_{\rm top}=0.1055$ J/m². This is the fraction $(1+\nu)/2=0.625$ of the film's energy; the rest stays in the strip because of the fixed strain along the front.

**The whole stack peels from the wafer.** One might defend the authors by saying that a stack with no net force has no reason to relax. But the two forces act at different heights and form a couple.

Let $E_i'=E_i/(1-\nu_i^2)$. At fixed $\varepsilon_y$ and zero normal stress, an added strain $\delta$ along $x$ changes $\sigma_x$ by $E_i'\delta$ and the energy density by $\sigma_i\delta+\frac12E_i'\delta^2$. Measure height $\zeta$ from the neutral axis, defined by $\int E'\zeta\,d\zeta=0$, and let $\delta=a-k\zeta$. Integration over the stack gives

$$\Delta U=a\sum_iF_i-kC+\frac{a^2}{2}\sum_iE_i'h_i+\frac{Dk^2}{2},$$

$$C=\sum_iF_i\zeta_i=\frac{F(h_1+h_2)}2,\qquad
D=\sum_iE_i'\left(\frac{h_i^3}{12}+h_i\zeta_i^2\right),$$

where $\zeta_i$ is the height of the centre of film $i$. The cross term in $ak$ vanishes by the choice of axis. Since $\sum F_i=0$, the minimum has $a=0$ and $k=C/D$, so

$$G_{\rm stack}=-\Delta U_{\min}=\frac{C^2}{2D}.$$

In the example $E_1'=128$ GPa and $E_2'=8.53$ GPa, so $E_1'h_1=12800$ N/m and $E_2'h_2=4267$ N/m. The film centres lie 50 and 350 nm above the bottom of the stack, and the neutral axis lies at

$$\frac{12800(50)+4267(350)}{12800+4267}=125\ \mathrm{nm}.$$

Thus $\zeta_1=-75$ nm and $\zeta_2=225$ nm. The four terms of $D$, in units of $10^{-10}$ N m, are 0.107 and 0.720 for the barrier and 0.889 and 2.160 for the low-k film, which sum to 3.876. With $C=30\times300\times10^{-9}=9.0\times10^{-6}$ N,

$$G_{\rm stack}=\frac{(9.0\times10^{-6})^2}{2(3.876\times10^{-10})}=0.1045\ \mathrm{J/m^2}.$$

The strip curls to a radius $D/C=43$ µm. Since $k>0$, its top shortens relative to its bottom and it curls away from the wafer. A separate numerical minimization of the strip energy confirmed both release values and the curl.

The two values of $G$ are close by accident. If the barrier were made much stiffer at fixed forces and thicknesses, $D$ would grow and $G_{\rm stack}$ would fall, while $G_{\rm top}$ would not change. The fall is slow: a barrier with $E=1050$ GPa, about the stiffness of diamond, still gives 0.073 J/m², and zero is reached only in the limit of infinite stiffness. A stack of three uniform layers, symmetric about its middle and with zero net force, has $C=0$. It releases nothing by this second route, although each layer may be stressed. Stored energy and available energy are different quantities.

**Does the example delaminate?** Taking 3 J/m² as a rough toughness for both interfaces, either release is about 3.5 per cent of what is needed. Since $G$ grows as the square of the stress, all stresses would have to be a little more than five times larger, at fixed thicknesses and moduli, to reach that value. This factor is an extrapolation: the low-k film would then be strained by about 3 per cent and the top of the curled stack would change its strain by about 6 per cent, where linear elasticity is only a rough guide. The authors may therefore be right that their stack does not peel, but the flat wafer is not the reason. Other cracks need their own calculation. One running down through the low-k film on a rigid base releases about 0.22 J/m², twice $G_{\rm top}$, so the margin against peeling is not the margin of the stack as a whole.

## How the stresses can be found

The missing information is the bow between the two depositions. If $\Delta\kappa_i$ is the curvature change caused by film $i$, then

$$\sigma_i=\frac{M_sh_s^2}{6h_i}\,\Delta\kappa_i.$$

Applied to the curvatures from the layered-wafer calculation, this returns $-299.9$ and $+60.0$ MPa for inputs of $-300$ and $+60$ MPa. It assumes that the second deposition does not alter the first film. If the barrier stress drifts by $\delta\sigma_1$ meanwhile, the inferred low-k stress is wrong by $\delta\sigma_1h_1/h_2$, here one fifth of the drift.

Resolution matters as well. A bow $w$ corresponds to a net force $M_sh_s^2w/(3R^2)$, so 1 µm corresponds to 1.6 N/m, or 3.2 MPa in the low-k film. "Unchanged" should be reported as a range of net force, not as zero.

Heating the finished wafer is a weaker check. On a temperature rise $\Delta T$, film $i$ would expand freely by $\alpha_i\Delta T$, but the wafer imposes nearly $\alpha_s\Delta T$. The stress change is

$$\Delta\sigma_i=-M_i(\alpha_i-\alpha_s)\Delta T.$$

With rough expansion coefficients of 4.0, 12.0 and 2.6 ppm/K for barrier, low-k film and silicon, a rise of 100 K changes the film stresses by $-22.4$ and $-10.0$ MPa. The net force changes by $-2.24-5.01=-7.25$ N/m, and the bow becomes $-4.5$ µm. The value 2.6 ppm/K holds near room temperature. The mean for silicon over this rise is nearer 2.9 ppm/K, which gives about $-18$ and $-9.7$ MPa and a bow of $-4.1$ µm. The flatness belonged to one temperature. Yet the initial stresses do not appear in $\Delta\sigma_i$: with constant elastic and thermal coefficients, an initially stress-free stack would show the same change of bow. Heating can upset a cancellation, but it cannot reveal how large the cancelling stresses were.

## Limits of this analysis

The film values are of the size met in dense SiCOH and compressive SiCN, but both vary widely with the deposition process, and I chose the equality of the forces. For each film alone, Stoney's formula differs from the layered-wafer curvature by less than 0.07 per cent of the latter: at most 0.05 per cent if $\sigma$ is the stress on a wafer held flat, as in the numerical calculation, and $h_2/h_s=0.065$ per cent for the low-k film if it is the stress after bending. Large deflection is also minor. A bow $w$ stretches the midplane by about $(w/R)^2$ and bends the surface by about $h_sw/R^2$. The ratio of this added stretching energy (distinct from the uniform strain $e_0$, which is already included above) to the bending energy therefore scales as $(w/h_s)^2$, which is $6\times10^{-4}$ with one film present. The numerical factor left out of this estimate is smaller than one, so the ratio itself is lower still. This estimate leaves out the sag of the wafer under its own weight, about 100 µm on an edge support, for which $(w/h_s)^2\approx0.02$.

Patterning is a much larger departure. Suppose the low-k film is cut into tall, narrow lines covering half the area, with empty trenches and an intact barrier. In the limit of full relaxation across the lines, the low-k stress there is zero, and along them it is $(1-\nu)\sigma=45$ MPa. Its average force falls from 30 N/m to zero across the lines and to about 11 N/m along them. The barrier's $-30$ N/m is no longer balanced, and a blanket wafer that was flat will bow. Moisture uptake, plastic flow and stress gradients through a film are also outside the model. A gradient can hide stress even in a single film, since tension in one part can offset compression in another.

**Requested revision.** The authors should replace "the layers are free of stress" by "the sum of the films' stress-thickness products lies within the range set by the bow resolution", and state that range. They should report the bow after each deposition, and compare the energy release of each crack they wish to exclude with the toughness of the interface or film through which it would run. The numerical output below gives the values for the stack discussed here.

## Values computed for the example and the checks

```
INPUTS (rough typical material values)
Wafer thickness: 775 um
Wafer radius: 150 mm
Silicon c11, c12: 165.7, 63.9 GPa
Silicon expansion: 2.6 ppm/K
SiCN barrier thickness: 100 nm
SiCN barrier stress: -300 MPa
SiCN barrier E: 120 GPa; nu: 0.25
SiCN barrier expansion: 4.0 ppm/K
SiCOH low-k thickness: 500 nm
SiCOH low-k stress: +60 MPa
SiCOH low-k E: 8 GPa; nu: 0.25
SiCOH low-k expansion: 12.0 ppm/K
Rough toughness for comparison: 3.0 J/m2
CURVATURE AND STORED ENERGY
Silicon biaxial modulus: 180.3 GPa
SiCN barrier biaxial modulus: 160.00 GPa
SiCN barrier force: -30.0 N/m
SiCN barrier curvature alone: -1.662e-03 1/m
SiCN barrier bow alone: -18.70 um
SiCN barrier stored energy: 0.0563 J/m2
SiCOH low-k biaxial modulus: 10.67 GPa
SiCOH low-k force: +30.0 N/m
SiCOH low-k curvature alone: +1.662e-03 1/m
SiCOH low-k bow alone: +18.70 um
SiCOH low-k stored energy: 0.1688 J/m2
Total film energy: 0.2250 J/m2
Wafer energy, barrier only: 2.58e-05 J/m2
Stress scale 0: bow +0.0000 um, energy 0.0000 J/m2
Stress scale 1: bow +0.0145 um, energy 0.2250 J/m2
Stress scale 2: bow +0.0289 um, energy 0.9000 J/m2
Stresses recovered from curvature steps: -299.90, +60.03 MPa
ENERGY RELEASED BY PEELING
Top film alone: 0.1055 J/m2
Top film / toughness: 0.0352
Couple in full stack: 9.00e-06 N
Neutral axis above stack bottom: 125.0 nm
Stack bending stiffness: 3.876e-10 N m
Full stack: 0.1045 J/m2
Full stack / toughness: 0.0348
Curl radius of full stack: 43.1 um
HEATING AND NEGLECTED EFFECTS
Temperature rise: 100 K
Thermal stress changes, barrier and low-k: -22.40, -10.03 MPa
Net thermal force change: -7.25 N/m
Bow after heating: -4.51 um
Largest thin-film formula error: 0.049 %
Large-deflection scale: 5.82e-04 (no unit)
Assumed bow resolution: 1.0 um
Net force hidden by resolution: 1.60 N/m
Equivalent low-k stress: 3.21 MPa
```
